\section*{Bloch decay of a sinusoidal potential through a two-dielectric stack}

\section{What scaling and symmetry fix}

A stack of two dielectrics repeats along $z$ with period $L=d_a+d_b$. Layers $a$ and $b$ have thicknesses $d_a,d_b$ and relative permittivities $\epsilon_a,\epsilon_b$. A static potential varies as $\cos kx$ along the layers, with $k>0$, and is to decay by the factor $e^{-\kappa L}$ per period.

The field equation without free charge, $\nabla\cdot(\epsilon\nabla\phi)=0$, is unchanged when $\epsilon$ is multiplied by a constant. Only the ratio $r=\epsilon_a/\epsilon_b$ can therefore enter. The available lengths are $1/k$, $d_a$ and $d_b$, so
\begin{equation}
\frac{\kappa}{k}=F(kd_a,kd_b,r).
\end{equation}
A further symmetry restricts $F$. Write $\phi=f(z)\cos kx$ and define $u=\epsilon f'/k$, where the prime denotes $d/dz$. The field equation becomes $(\epsilon f')'=k^2\epsilon f$, or
\begin{equation}
f'=\frac{k}{\epsilon}\,u,\qquad u'=k\epsilon f .
\label{system}
\end{equation}
Exchanging $f$ and $u$ while replacing $\epsilon$ by $1/\epsilon$ leaves this pair unchanged. Since $f$ and $u$ decay by the same factor per period, $F(kd_a,kd_b,r)=F(kd_a,kd_b,1/r)$. For $\kappa$, though not for the potential inside a period, it does not matter which material has the larger permittivity if the thicknesses are held fixed.

\section{Theorem}

\paragraph{Assumptions.} The layers are flat, laterally unbounded, isotropic, linear and local, with $\epsilon_a,\epsilon_b>0$. There is no free charge in the layers or at their interfaces.

\paragraph{Theorem.} There is, up to a constant factor, one solution that decays towards $z\to+\infty$. It obeys $f(z+L)=e^{-\kappa L}f(z)$, with $\kappa>0$ given by
\begin{equation}
\begin{aligned}
\cosh\kappa L={}&\cosh kd_a\cosh kd_b\\
&+\frac12\left(\frac{\epsilon_a}{\epsilon_b}+\frac{\epsilon_b}{\epsilon_a}\right)\sinh kd_a\sinh kd_b .
\end{aligned}
\label{main}
\end{equation}
This solution has no zero in $z$, and
\begin{equation}
1\le\frac{\kappa}{k}\le\sqrt{\langle\epsilon\rangle\langle1/\epsilon\rangle},
\label{bounds}
\end{equation}
where $\langle\cdot\rangle$ is the average over one period. Both inequalities are strict if $\epsilon_a\ne\epsilon_b$.

The constant $\kappa$ is a rate averaged over a period. If $\epsilon_a\ne\epsilon_b$, $f$ is not a single exponential inside a period.

\section{Transfer matrices and the trace}

\paragraph{Lemma 1.} Crossing a layer of thickness $d$ and permittivity $\epsilon$ multiplies the column $(f,u)$ by
\begin{equation}
T=\begin{pmatrix}\cosh kd&\epsilon^{-1}\sinh kd\\ \epsilon\sinh kd&\cosh kd\end{pmatrix},\qquad \det T=1 .
\end{equation}

\paragraph{Proof.} Inside the layer $\epsilon$ is constant and $f''=k^2f$. With entry values $f_0$ and $f'_0=ku_0/\epsilon$,
\begin{align}
f(d)&=f_0\cosh kd+\frac{f'_0}{k}\sinh kd
=f_0\cosh kd+\frac{u_0}{\epsilon}\sinh kd,\\
u(d)&=\frac{\epsilon f'(d)}{k}=\epsilon f_0\sinh kd+u_0\cosh kd .
\end{align}
The determinant is $\cosh^2kd-\sinh^2kd=1$. At an interface the potential is continuous. So is the normal displacement, proportional to $\epsilon f'$, because there is no interface charge. Thus $(f,u)$ passes unchanged from one layer to the next. $\square$

\paragraph{Proof of the trace formula.} Let $c_i=\cosh kd_i$ and $s_i=\sinh kd_i$. If layer $a$ is met first, the period matrix is $M=T_bT_a$, with entries
\begin{align}
M_{11}&=c_ac_b+r s_as_b, & M_{12}&=\frac{s_ac_b}{\epsilon_a}+\frac{c_as_b}{\epsilon_b},\\
M_{21}&=\epsilon_as_ac_b+\epsilon_bc_as_b, & M_{22}&=c_ac_b+\frac{s_as_b}{r}.
\end{align}
Since $\det M=1$, its eigenvalues satisfy $\lambda^2-(M_{11}+M_{22})\lambda+1=0$. Their product is 1, so they can be written $e^{-\kappa L}$ and $e^{\kappa L}$. Their sum, $2\cosh\kappa L$, is the trace, and half of it is (\ref{main}).

To show that $\kappa$ is real, use $c_ac_b=\cosh kL-s_as_b$ and
\begin{equation}
\frac12\left(r+\frac1r\right)-1=\frac{(\epsilon_a-\epsilon_b)^2}{2\epsilon_a\epsilon_b}.
\end{equation}
Subtracting 1 from both sides of (\ref{main}), applying $\cosh x-1=2\sinh^2(x/2)$ and dividing by 2 gives
\begin{equation}
\sinh^2\frac{\kappa L}{2}=\sinh^2\frac{kL}{2}
+\frac{(\epsilon_a-\epsilon_b)^2}{4\epsilon_a\epsilon_b}\,s_as_b .
\label{excess}
\end{equation}
The right side is positive, so $\kappa$ may be taken real and positive. Starting from the eigenvector for $e^{-\kappa L}$ gives the decaying solution; the other eigenvector gives a growing one. Because the equations are periodic, the factor holds between any $z$ and $z+L$. $\square$

Equation (\ref{excess}) isolates the effect of contrast: its last term vanishes when the permittivities are equal, leaving $\kappa=k$.

\paragraph{Remark on sign.} The proof that $\kappa$ is real uses permittivities of the same sign. If only one is negative, then $r<0$ and $(r+1/r)/2=-g$ with $g\ge1$. For $kd_a=kd_b=A$ the half trace is $\cosh^2A-g\sinh^2A=1-(g-1)\sinh^2A$, which is below 1 for $g>1$. A real decay constant is then no longer guaranteed.

\section{Absence of zeros, and the two bounds}

\paragraph{Lemma 2.} The decaying solution has no zero, and its magnitude falls monotonically.

\paragraph{Proof.} From (\ref{system}),
\begin{equation}
(fu)'=f'u+fu'=k\left(\frac{u^2}{\epsilon}+\epsilon f^2\right)>0 .
\end{equation}
The product $fu$ acquires the factor $e^{-2\kappa L}$ per period and tends to zero at large depth. An increasing function that tends to zero is negative, so $fu<0$ everywhere. Hence $f$ never vanishes, and $f'=ku/\epsilon$ has the sign opposite to $f$. $\square$

\paragraph{Proof of the bounds.} Define $Y=-u/f$, which is positive by Lemma 2, continuous, and periodic because $u$ and $f$ carry the same factor. Differentiation gives
\begin{equation}
Y'=-\frac{u'}{f}+\frac{uf'}{f^2}=k\left(\frac{Y^2}{\epsilon}-\epsilon\right).
\label{riccati}
\end{equation}
Three averages follow. First, $f'/f=-kY/\epsilon$, and the integral of $f'/f$ over a period is $-\kappa L$. Second, $(\ln Y)'=k(Y/\epsilon-\epsilon/Y)$ averages to zero. Third, $Y'$ averages to zero. Therefore
\begin{equation}
\frac{\kappa}{k}=\left\langle\frac{Y}{\epsilon}\right\rangle
=\left\langle\frac{\epsilon}{Y}\right\rangle,\qquad
\left\langle\frac{Y^2}{\epsilon}\right\rangle=\langle\epsilon\rangle .
\end{equation}
The Cauchy--Schwarz inequality gives the lower bound,
\begin{equation}
1=\left\langle\sqrt{\frac{Y}{\epsilon}}\sqrt{\frac{\epsilon}{Y}}\right\rangle^2
\le\left\langle\frac{Y}{\epsilon}\right\rangle\left\langle\frac{\epsilon}{Y}\right\rangle=\frac{\kappa^2}{k^2},
\end{equation}
and the upper bound,
\begin{equation}
\frac{\kappa^2}{k^2}=\left\langle\frac{Y}{\sqrt\epsilon}\frac1{\sqrt\epsilon}\right\rangle^2
\le\left\langle\frac{Y^2}{\epsilon}\right\rangle\left\langle\frac1\epsilon\right\rangle
=\langle\epsilon\rangle\left\langle\frac1\epsilon\right\rangle .
\end{equation}
Equality in the first requires $Y$ proportional to $\epsilon$, which is impossible for a continuous $Y$ if $\epsilon$ jumps. Equality in the second requires constant $Y$, and then (\ref{riccati}) forces $Y=\epsilon$ in both layers. Both inequalities are thus strict for unequal permittivities. $\square$

\section{Long and short lateral waves}

\paragraph{Long waves.} Let $kL\to0$ at fixed $r$ and fixed thickness ratio. By (\ref{bounds}), $\kappa L$ also tends to zero. Expanding (\ref{main}) to second order and cancelling the 1 on each side gives
\begin{align}
(\kappa L)^2&\simeq k^2\left[d_a^2+d_b^2+\left(r+\frac1r\right)d_ad_b\right]\nonumber\\
&=k^2(\epsilon_ad_a+\epsilon_bd_b)\left(\frac{d_a}{\epsilon_a}+\frac{d_b}{\epsilon_b}\right).
\end{align}
Division by $L^2$ shows that $\kappa/k$ approaches the upper bound. For the decay constant, the stack then acts as a uniform anisotropic medium with lateral permittivity $\langle\epsilon\rangle$ and normal permittivity $1/\langle1/\epsilon\rangle$. The expansion needs $\kappa L\ll1$, a stricter condition than $kL\ll1$ when the contrast is large.

\paragraph{Short waves.} If $kd_a$ and $kd_b$ are both large, each hyperbolic function of argument $x$ in (\ref{main}) approaches $e^x/2$. Then
\begin{equation}
\frac{e^{\kappa L}}2\simeq\frac{e^{kL}}4\left[1+\frac12\left(r+\frac1r\right)\right]
=\frac{e^{kL}}4\,\frac{(\epsilon_a+\epsilon_b)^2}{2\epsilon_a\epsilon_b},
\end{equation}
and hence
\begin{equation}
\kappa L\simeq kL+\ln\frac{(\epsilon_a+\epsilon_b)^2}{4\epsilon_a\epsilon_b}.
\label{short}
\end{equation}
The logarithm comes from two independent interfaces. For a potential $e^{-kz}+Re^{kz}$ in medium $i$ and $te^{-kz}$ in medium $j$, continuity gives $1+R=t$ and $\epsilon_i(1-R)=\epsilon_jt$, so $t=2\epsilon_i/(\epsilon_i+\epsilon_j)$. The product of the factors for $a\to b$ and $b\to a$ is $4\epsilon_a\epsilon_b/(\epsilon_a+\epsilon_b)^2$, the inverse of the argument of the logarithm.

\section{Surface response and finite stacks}

\paragraph{Corollary 1.} Let a half-infinite stack begin at $z=0$ with a full layer $a$ and carry the amplitude $\phi_0$ there. The first row of the eigenvector equation for $(1,-Y_0)$ is $M_{11}-M_{12}Y_0=e^{-\kappa L}$, so
\begin{equation}
Y_0=\frac{M_{11}-e^{-\kappa L}}{M_{12}} .
\end{equation}
The normal displacement is $-\epsilon_0\epsilon f'\cos kx$, where $\epsilon_0$ is the vacuum permittivity. Its amplitude at the top is $D_0=\epsilon_0kY_0\phi_0$.

\paragraph{Corollary 2.} Let $N$ periods rest on a grounded plane, and let $f_n=f(nL)$. Since $\det M=1$, the Cayley--Hamilton theorem gives $M+M^{-1}=2\cosh(\kappa L)\,I$, with $I$ the unit matrix. Hence $f_{n+1}+f_{n-1}=2\cosh(\kappa L)f_n$. The solutions are combinations of $e^{\pm n\kappa L}$, and $f_N=0$ selects
\begin{equation}
\frac{f_n}{f_0}=\frac{\sinh[(N-n)\kappa L]}{\sinh(N\kappa L)} .
\end{equation}

\section{A stack containing TiO$_2$}

Take $d_a=8$ nm of TiO$_2$ with a rough isotropic permittivity of 100, and $d_b=4$ nm of an unnamed dielectric with permittivity 10. A mostly screened stripe-domain pattern of lateral period 40 nm leaves a fundamental cosine component of amplitude $\phi_0=20$ mV at the top. Its higher harmonics are left out. Then $k=2\pi/(40\ \mathrm{nm})=0.1571\ \mathrm{nm}^{-1}$, $kd_a=1.2566$ and $kd_b=0.6283$. Equation (\ref{main}) gives
\begin{align}
\cosh\kappa L&=(1.8991)(1.2040)+5.05\,(1.6145)(0.6705)\nonumber\\
&=7.753,
\end{align}
so $\kappa L=2.737$. Division by 12 nm gives $\kappa=0.228\ \mathrm{nm}^{-1}$, a decay length of 4.4 nm. A uniform dielectric would give 6.4 nm. A two-dimensional finite-volume solution for three periods on a grounded plane, with 160 lateral points and 0.2 nm spacing along $z$, gives $\kappa=0.22807\ \mathrm{nm}^{-1}$ against 0.22809 from the formula.

The amplitude falls from 20 to 9.28 mV across the first TiO$_2$ layer and to 1.30 mV across the thinner second layer. The mean logarithmic rates are
\begin{align}
\frac{\ln(20/9.279)}{8\ \mathrm{nm}}&=0.096\ \mathrm{nm}^{-1},\\
\frac{\ln(9.279/1.295)}{4\ \mathrm{nm}}&=0.49\ \mathrm{nm}^{-1}.
\end{align}
The first is below $k$ and the second above it. This follows from the local rate $kY/\epsilon$. By (\ref{riccati}), a $Y$ at or above the larger permittivity could never fall and would grow in the other layer; a $Y$ at or below the smaller one could never rise and would fall in the other layer. Neither is periodic, so $Y$ stays between 10 and 100. Hence $Y/\epsilon<1$ throughout the TiO$_2$ and $Y/\epsilon>1$ throughout the second layer.

The surface response is $Y_0=(13.111-0.065)/0.14677=88.9$, which gives $D_0=0.25\ \mu\mathrm{C/cm^2}$. After two periods the half-infinite stack retains 0.0839 mV. A grounded three-period stack retains 0.0835 mV there, so the ground plane matters little at that depth.

With the layers held fixed, the upper bound is $\sqrt{70\times0.04}=1.673$. At a lateral period of 400 nm, $\kappa/k=1.669$, close to this homogenised value. At 40 nm, $\kappa/k=1.452$: homogenisation overestimates the decay constant by 15\%, and (\ref{short}) overestimates it by 9\%. At 10 nm, (\ref{short}) gives 1.147 against 1.146. The example therefore lies between the two limits.

\section{Anisotropy, carriers and the real material}

Let a layer have lateral and normal permittivities $\epsilon_x,\epsilon_z$ along its principal axes and contain mobile electrons of mean density $n$ over a neutralising background. At temperature $T$, the linearised Boltzmann charge density is $-e^2n\phi/(k_{\mathrm B}T)$, where $e$ is the elementary charge and $k_{\mathrm B}$ Boltzmann's constant. Gauss's law becomes
\begin{equation}
f''=p^2f,\qquad p^2=k^2\frac{\epsilon_x}{\epsilon_z}+\frac{e^2n}{\epsilon_0\epsilon_zk_{\mathrm B}T}.
\end{equation}
With $u=\epsilon_zf'/k$, the proof of Lemma 1 holds after replacing $kd$ by $pd$ and $\epsilon$ by $\epsilon_zp/k$. The same replacements in (\ref{main}) give the new decay constant.

Rutile TiO$_2$ breaks the assumption of isotropy. Its permittivity is roughly 90 across the crystal axis and 170 along it. Relative to the isotropic example, $\kappa$ changes by $+24\%$ if the axis lies along $x$, by $-3\%$ if it lies along the other in-plane direction, and by $-9\%$ if it is normal to the layers. The orientation must therefore be known before the isotropic value is used to better than about a quarter. The value 100 also presumes rutile; thin TiO$_2$ films of other structure can have a much lower permittivity. As long as $\epsilon_a$ stays above $\epsilon_b$, lowering it reduces $r+1/r$ and hence $\kappa$.

Heating and carriers, as sized here, change $\kappa$ by 3\% or less, each taken alone; the nonlocal correction depends on an edge condition and can be larger. Heating by 100 K, with a rough permittivity slope of $-0.1\%$ per K in TiO$_2$ and none in the second layer, lowers $\kappa$ by 3\%. Nonlocal polarisation is represented crudely, by a single sine mode across the layer, which divides $\epsilon_a$ by $1+\xi^2[k^2+(\pi/d_a)^2]$. A rough correlation length $\xi=0.5$ nm then lowers $\kappa$ by 1\%. This does not settle the effect of the layer edges. Take $\mathbf D=\epsilon_0\epsilon_\infty\mathbf E+\mathbf P$ with $\mathbf P-\xi^2\nabla^2\mathbf P=\epsilon_0(\epsilon_a-\epsilon_\infty)\mathbf E$ and a background permittivity $\epsilon_\infty$. A field with $\nabla^2\mathbf E=0$ then responds locally in the bulk, so the correction comes from the edges. If both components of $\mathbf P$ vanish there, the same $\xi$ changes $\kappa$ by about $+1\%$ for $\epsilon_\infty=1$ and by about $-3\%$ for $\epsilon_\infty=6.5$. These small values result from a near cancellation. If only the normal component vanishes and the other has zero normal derivative, the changes are $+7\%$ and $+3\%$; if only the lateral component vanishes, they are $-6\%$ and $-5\%$; if both have zero normal derivative, they are $-0.3\%$. For an assumed $n=10^{16}\ \mathrm{cm}^{-3}$ in TiO$_2$, the potential is not small beside the thermal voltage of 26 mV. Using the larger density $ne^{e\phi_0/(k_{\mathrm B}T)}=2.2\times10^{16}\ \mathrm{cm}^{-3}$, which slightly exceeds the density at the potential maximum, the linear formula raises $\kappa$ by 0.2\%. At the assumed mean density the typical electron spacing, $n^{-1/3}=46$ nm, exceeds the layer thickness, so the smooth charge density is meaningful only as an average over time or over many domains. Oxygen-deficient TiO$_2$ can hold far more carriers, and this estimate then no longer applies.

For the single cosine, the largest field components are 0.031 MV/cm in TiO$_2$ and 0.023 MV/cm in the second layer, far below the assumed breakdown fields of 1 and 5 MV/cm. The higher harmonics of sharp stripes would raise the field near the domain walls. The peak voltage across the first 4 nm layer is 8 mV, below the thermal voltage; any tunnelling current is not calculated here. The numerical output lists the remaining intermediate values.

\section*{Calculated quantities}
\begin{verbatim}
TiO2 layer: thickness 8.0 nm, rough permittivity 100
second layer: thickness 4.0 nm, permittivity 10
stack period L = 12.0 nm; lateral period = 40.0 nm
top potential amplitude = 20.0 mV; T = 300 K
k = 0.15708 1/nm; k da = 1.25664; k db = 0.62832
cosh, sinh of k da = 1.89910, 1.61449
cosh, sinh of k db = 1.20397, 0.67048
mismatch (ea/eb+eb/ea)/2 = 5.0500
M11, M12 = 13.11134, 0.146769
M21, M22 = 207.1130, 2.39471
half trace = 7.75303; kappa L = 2.73705
kappa = 0.22809 1/nm; decay length = 4.384 nm
kappa from two-dimensional grid = 0.22807 1/nm
decay length in a uniform dielectric = 6.366 nm
kappa/k = 1.4520; factor per period = 0.06476
mean eps = 70.000; mean 1/eps = 0.04000
upper bound of kappa/k = 1.6733
short-wave addition to kappa L = 1.1069
lateral period 5 nm: kappa/k = 1.0734, short-wave form 1.0734
lateral period 10 nm: kappa/k = 1.1462, short-wave form 1.1468
lateral period 20 nm: kappa/k = 1.2777, short-wave form 1.2936
lateral period 40 nm: kappa/k = 1.4520, short-wave form 1.5872
lateral period 100 nm: kappa/k = 1.6145, short-wave form 2.4681
lateral period 400 nm: kappa/k = 1.6691, short-wave form 6.8723
surface response Y(0) = 88.892
top normal displacement = 0.2473 uC/cm2
potential at first inner interface = 9.279 mV
potential after 1 period(s) = 1.2952 mV
potential after 2 period(s) = 0.0839 mV
potential after 3 period(s) = 0.0054 mV
grounded 3-period stack, after 2: 0.0835 mV
same from two-dimensional grid: 0.0836 mV
peak field component in TiO2 = 0.0314 MV/cm
peak field component in second layer = 0.0231 MV/cm
rough breakdown fields = 1 and 5 MV/cm
voltage across first second-type layer = 7.984 mV
rough TiO2 permittivities = 90 across, 170 along axis
heating = 100 K; rough slope = -0.1 % per K
rough correlation length = 0.5 nm; reduced permittivity = 95.72
assumed carrier density = 1.0e+16 1/cm3
thermal voltage = 25.85 mV; peak density = 2.17e+16 1/cm3
screening length at peak density = 81.2 nm
kappa shift, TiO2 axis in plane, along x = +23.88 %
kappa shift, TiO2 axis in plane, along y = -2.64 %
kappa shift, TiO2 axis along the stack = -8.77 %
kappa shift, heating = -2.64 %
kappa shift, polarisation correlation = -1.11 %
kappa shift, free carriers at peak density = +0.23 %
\end{verbatim}
